# Do complementary masks give images that add to the clear field?: a numerical check

```python
"""Complementary binary masks under partially coherent light.

Result under test: for t1 + t2 = 1 (each 0 or 1) the images obey
    I1 + I2 = I_clear - 2 Re <E1 conj(E2)>,
so they do not sum to the clear field, except in the incoherent limit.
Symbols: sigma = source radius / pupil radius; f = wavelength/(pitch*NA),
the spacing of diffraction orders in pupil radii; a, b = Fourier coefficients
of opening and complement; T = normalised overlap of source and two pupils.
Positions x are fractions of the pitch. Clear-field intensity is 1.
"""
import numpy as np
import mpmath as mp
from scipy.special import j1

WAVELENGTH, NA, SIGMA = 248.0, 0.68, 0.6       # nm, -, -
PITCH, WIDTH, REDUCTION = 600.0, 200.0, 4.0    # nm, nm, -
THRESHOLD = 0.30
F = WAVELENGTH / (PITCH * NA)
DUTY = WIDTH / PITCH
X = np.arange(120) / 120.0
CENTRE, EDGE, FAR = 0, 20, 60                  # indices in X
ORDERS = np.arange(-4, 5)


def slit(m, width, centre=0.0):
    """Fourier coefficients of an opening; width and centre in pitches."""
    return width * np.sinc(m * width) * np.cos(2 * np.pi * m * centre)


def overlaps(sigma, f, points=2000):
    """Common area of source disc and two shifted pupils, all order pairs."""
    top = int((1 + sigma) / f) + 1
    m = np.arange(-top, top + 1)
    T = np.zeros((m.size, m.size))
    for i, mi in enumerate(m):
        lo, hi = max(-sigma, -mi * f - 1), min(sigma, -mi * f + 1)
        if hi <= lo:
            continue
        s = lo + (hi - lo) * (np.arange(points) + 0.5) / points
        near = np.where(np.abs(m - mi) * f < 2)[0]
        h2 = np.minimum(sigma**2 - s**2, 1 - (s + mi * f)**2)
        h2 = np.minimum(h2[None, :], 1 - (s[None, :] + m[near, None] * f)**2)
        T[i, near] = 2 * np.sqrt(np.clip(h2, 0, None)).sum(1) * (hi - lo) / points
    return m, T / (np.pi * min(1.0, sigma)**2)


def bilinear(a, b, m, T, x):
    """Real part of the source-averaged product of two image fields."""
    phase = np.exp(2j * np.pi * np.outer(m, x))
    return np.real(np.sum(np.conj(a[:, None] * phase) * (T @ (b[:, None] * phase)), 0))


def pair_images(sigma, f, duty, x):
    m, T = overlaps(sigma, f)
    a = slit(m, duty)
    b = (m == 0) - a
    return (bilinear(a, a, m, T, x), bilinear(b, b, m, T, x),
            bilinear(a, b, m, T, x))


def disc_overlap(sigma, d):
    """Closed-form overlap of discs of radii sigma and 1, relative to d = 0."""
    small, large = min(1.0, sigma), max(1.0, sigma)
    if d >= small + large:
        return 0.0
    if d <= large - small:
        return 1.0
    u = (d*d + small**2 - large**2) / (2 * d * small)
    v = (d*d + large**2 - small**2) / (2 * d * large)
    k = (-d+small+large) * (d+small-large) * (d-small+large) * (d+small+large)
    area = small**2 * np.arccos(u) + large**2 * np.arccos(v) - 0.5 * np.sqrt(k)
    return area / (np.pi * small**2)


def mean_deficit(sigma, f, duty):
    m = np.arange(1, 200001)
    T = np.zeros(m.size)
    count = int((1 + sigma) / f) + 1
    T[:count] = [disc_overlap(sigma, k * f) for k in m[:count]]
    return 4 * np.sum(slit(m, duty)**2 * (1 - T))


def source_points(sigma, n):
    g = ((np.arange(n) + 0.5) / n * 2 - 1) * sigma
    sx, sy = np.meshgrid(g, g)
    keep = sx**2 + sy**2 < sigma**2
    return sx[keep], sy[keep]


def abbe(c1, c2, index=None, defocus=0.0, n=100):
    """Sum over source points. With an index: unpolarised vector fields."""
    sx, sy = source_points(SIGMA, n)
    fx = sx[:, None] + ORDERS * F
    fy = sy[:, None] + 0 * fx
    medium = 1.0 if index is None else index
    al, be = NA * fx / medium, NA * fy / medium
    cosine = np.sqrt(np.clip(1 - al**2 - be**2, 1e-9, None))
    lens = (fx**2 + fy**2 < 1) * np.exp(
        2j * np.pi * medium * defocus * cosine / WAVELENGTH)
    parts = [lens]
    if index is not None:
        cos_mask = np.sqrt(1 - (NA / REDUCTION)**2 * (fx**2 + fy**2))
        lens = lens * np.sqrt(cos_mask / cosine)
        mixed = -al * be / (1 + cosine)
        parts = [lens * q for q in (1 - al**2 / (1 + cosine), mixed, -al,
                                    mixed, 1 - be**2 / (1 + cosine), -be)]
    wave = np.exp(2j * np.pi * np.outer(ORDERS, X))
    i1, i2, cross, clear = 0, 0, 0, 0
    for part in parts:
        e1, e2 = (part * c1) @ wave, (part * c2) @ wave
        i1 = i1 + np.mean(np.abs(e1)**2, 0)
        i2 = i2 + np.mean(np.abs(e2)**2, 0)
        cross = cross + np.mean(np.real(e1 * np.conj(e2)), 0)
        clear = clear + np.mean(np.abs(part[:, ORDERS == 0])**2)
    return i1 / clear, i2 / clear, cross / clear


def quadrature_coefficients(lo, hi):
    u, w = np.polynomial.legendre.leggauss(40)
    x = lo + (hi - lo) * (u + 1) / 2
    return np.exp(-2j * np.pi * np.outer(ORDERS, x)) @ w * (hi - lo) / 2


def edge_sum(sigma):
    """Sum of the two images at an isolated edge, for sigma <= 1."""
    u, w = np.polynomial.legendre.leggauss(200)
    u, w = (u + 1) / 2, w / 2
    total = 0.0
    for ui, wi in zip(u, w):
        sy = sigma * ui
        b, c = np.sqrt(sigma**2 - sy**2), np.sqrt(1 - sy**2)
        total += wi * sigma * b * np.sum(w * np.log((c - b*u) / (c + b*u))**2)
    return 0.5 + 2 * (4 * total / (np.pi * sigma**2)) / (4 * np.pi**2)


# Main identity: order sums against source sum with quadrature over openings
I1, I2, C = pair_images(SIGMA, F, DUTY, X)
q1 = quadrature_coefficients(-DUTY / 2, DUTY / 2)
q2 = quadrature_coefficients(DUTY / 2, 1 - DUTY / 2)
A1, A2, AC = abbe(q1, q2, n=160)
identity_error = np.max(np.abs(I1 + I2 - (1 - 2 * AC)))
assert identity_error < 3e-3                   # finite source grid
assert np.max(np.abs(I1 - A1)) < 3e-3 and np.max(np.abs(I2 - A2)) < 3e-3
total = I1 + I2
assert total.min() < 0.9 and total.max() > 1.01

# Mean deficit: source sum against closed-form disc overlaps
deficit = mean_deficit(SIGMA, F, DUTY)
assert abs(1 - np.mean(A1 + A2) - deficit) < 3e-3
tail_ratio = mean_deficit(200.0, F, DUTY) / (2 * F / (np.pi**2 * 200.0))
assert abs(tail_ratio - 1) < 0.03              # leading law at finite sigma

# Incoherent limit: large source against incoherent transfer function
# (a formal limit: such a source lies beyond grazing incidence at the mask)
J1, J2, JC = pair_images(40.0, F, DUTY, X)
m = np.arange(-3, 4)
q = np.minimum(np.abs(m) * F, 2.0)
otf = 2 / np.pi * (np.arccos(q / 2) - q / 2 * np.sqrt(1 - q**2 / 4))
wave = np.cos(2 * np.pi * np.outer(m, X))
inc1 = (slit(m, DUTY) * otf) @ wave
inc2 = (slit(m, 1 - DUTY, 0.5) * otf) @ wave
incoherent_error = max(np.max(np.abs(J1 - inc1)), np.max(np.abs(J2 - inc2)))
assert incoherent_error < 0.01                 # remainder falls as 1/sigma

# Isolated edge: logarithm law against wide gratings, and exact limits
wide = {}
for s, tolerance in ((SIGMA, 2e-3), (1.0, 1e-2)):   # finite pitch of grating
    g1, g2, _ = pair_images(s, 0.04, 0.5, np.array([0.25]))
    wide[s] = g1[0] + g2[0]
    assert abs(wide[s] - edge_sum(s)) < tolerance
assert abs(edge_sum(1.0) - 2 / 3) < 1e-3
inside = mp.quad(lambda u: mp.log((1-u)/(1+u))**2, [0, 0.5, 1]) / (4*mp.pi**2)
outside = mp.quad(lambda u: mp.log((u-1)/(u+1))**2,
                  [1, 2, 10, mp.inf]) / (4*mp.pi**2)
edge_full = float(2 * (mp.mpf(1) / 4 + inside))
edge_incoherent = float(2 * (mp.mpf(1) / 4 + inside + outside))
assert abs(edge_full - 2 / 3) < 1e-6 and abs(edge_incoherent - 1) < 1e-5

# Degree of coherence across one line width
v = 2 * np.pi * SIGMA * NA * WIDTH / WAVELENGTH
coherence = 2 * j1(v) / v
sx, _ = source_points(SIGMA, 400)
assert abs(np.mean(np.cos(2*np.pi*sx*NA*WIDTH/WAVELENGTH)) - coherence) < 2e-3

# Printed widths at a fixed threshold
fine = (np.arange(60000) + 0.5) / 60000
f1, f2, _ = pair_images(SIGMA, F, DUTY, fine)
line_width = PITCH * np.mean(f2 < THRESHOLD)
naive_width = PITCH * np.mean(1 - f1 < THRESHOLD)
trench_width = PITCH * np.mean(f1 > THRESHOLD)
assert abs(line_width - naive_width) > 10

print(f"wavelength {WAVELENGTH:.0f} nm, NA {NA}, sigma {SIGMA}, reduction {REDUCTION:.0f}x")
print(f"pitch {PITCH:.0f} nm, opening or line {WIDTH:.0f} nm, threshold {THRESHOLD:.2f}")
print(f"order spacing f = {F:.4f} pupil radii")
print(f"line width * NA / wavelength = {WIDTH*NA/WAVELENGTH:.3f}")
print(f"degree of coherence across {WIDTH:.0f} nm = {coherence:.3f}")
m, T = overlaps(SIGMA, F)
o = m.size // 2
print("opening a0, a1, a2 =", *[f"{slit(k, DUTY):.4f}" for k in range(3)])
print("complement b0, b1, b2 =", *[f"{(k == 0)-slit(k, DUTY):.4f}" for k in range(3)])
for i, j in ((0, 0), (0, 1), (0, 2), (1, 1), (1, -1), (1, 2), (-1, 2), (2, 2), (2, -2)):
    print(f"overlap T({i},{j}) = {T[o+i, o+j]:.4f}")
print("place: I opening, I line mask, sum, Re C (clear field = 1)")
for name, k in (("line centre", CENTRE), ("edge", EDGE), ("mid wide region", FAR)):
    print(f"{name}: {I1[k]:.4f}, {I2[k]:.4f}, {total[k]:.4f}, {C[k]:.4f}")
print(f"sum over the period: min {total.min():.4f}, max {total.max():.4f}")
print(f"mean deficit from overlaps {deficit:.4f}, from source sum {1-np.mean(A1+A2):.4f}")
print(f"largest error of the identity = {identity_error:.1e}")
print(f"naive line-centre intensity 1 - I(opening) = {1-I1[CENTRE]:.4f}")
print(f"line width: true {line_width:.1f} nm, naive {naive_width:.1f} nm (0 = no line)")
print(f"trench width of the opening mask = {trench_width:.1f} nm")
print("sigma: sum at line centre, sum at edge, mean deficit")
for s in (0.05, 0.3, 0.6, 1.0, 2.0, 5.0, 40.0):
    r1, r2, _ = pair_images(s, F, DUTY, X)
    r = r1 + r2
    print(f"{s:5.2f}: {r[CENTRE]:.4f}, {r[EDGE]:.4f}, {mean_deficit(s, F, DUTY):.4f}")
print(f"sigma 40 against incoherent image: largest difference {incoherent_error:.4f}")
print(f"mean deficit / (2f/(pi^2 sigma)) at sigma 200 = {tail_ratio:.4f}")
print(f"isolated edge sum: sigma 0.01 {edge_sum(0.01):.4f}, "
      f"0.6 {edge_sum(SIGMA):.4f}, 1 {edge_full:.4f}, infinite {edge_incoherent:.4f}")
print(f"wide-grating edge sum: sigma 0.6 {wide[SIGMA]:.4f}, sigma 1 {wide[1.0]:.4f}")
k1, k2, _ = pair_images(SIGMA, F / 10, DUTY, X)
assert abs(k1[CENTRE] + k2[CENTRE] - 1) < 0.1
print(f"10x coarser mask: sum at centre {k1[CENTRE]+k2[CENTRE]:.4f}, "
      f"edge {k1[EDGE]+k2[EDGE]:.4f}, mean deficit {mean_deficit(SIGMA, F/10, DUTY):.4f}")

# Effects left out of the ideal model, for the same example (defocus is in air)
a = slit(ORDERS, DUTY)
b = slit(ORDERS, 1 - DUTY, 0.5)
unit = (ORDERS == 0).astype(float)
DEFOCUS, RESIST_INDEX, DENSITY, STRIP, BLUR = 200.0, 1.7, 3.0, 5.0, 20.0
leak = 10**(-DENSITY / 2)
cases = {
    "ideal model, same source grid": abbe(a, b),
    f"vector fields in resist, index {RESIST_INDEX}": abbe(a, b, index=RESIST_INDEX),
    f"defocus {DEFOCUS:.0f} nm": abbe(a, b, defocus=DEFOCUS),
    f"absorber density {DENSITY:.0f}, leak in phase":
        abbe(a + leak * (unit - a), b + leak * (unit - b)),
    f"absorber density {DENSITY:.0f}, leak in antiphase":
        abbe(a - leak * (unit - a), b - leak * (unit - b)),
    f"opaque edge strips {STRIP:.0f} nm (wafer scale)":
        abbe(slit(ORDERS, DUTY - 2 * STRIP / PITCH),
             slit(ORDERS, 1 - DUTY - 2 * STRIP / PITCH, 0.5)),
}
sums = {name: r[0] + r[1] for name, r in cases.items()}
harmonics = np.fft.fftfreq(X.size) * X.size
sums[f"resist blur {BLUR:.0f} nm (rms)"] = np.real(np.fft.ifft(
    np.fft.fft(total) * np.exp(-2 * (np.pi * harmonics * BLUR / PITCH)**2)))
print(f"mask-side line width = {WIDTH*REDUCTION/WAVELENGTH:.2f} wavelengths")
print("neglected effect: sum at line centre, sum at edge")
for name, r in sums.items():
    assert r[CENTRE] < 0.9 and r[EDGE] < 0.9
    print(f"{name}: {r[CENTRE]:.4f}, {r[EDGE]:.4f}")
print("checks complete")
```

Running it gives:

```
wavelength 248 nm, NA 0.68, sigma 0.6, reduction 4x
pitch 600 nm, opening or line 200 nm, threshold 0.30
order spacing f = 0.6078 pupil radii
line width * NA / wavelength = 0.548
degree of coherence across 200 nm = 0.553
opening a0, a1, a2 = 0.3333 0.2757 0.1378
complement b0, b1, b2 = 0.6667 -0.2757 -0.1378
overlap T(0,0) = 1.0000
overlap T(0,1) = 0.8441
overlap T(0,2) = 0.2313
overlap T(1,1) = 0.8441
overlap T(1,-1) = 0.6881
overlap T(1,2) = 0.2313
overlap T(-1,2) = 0.0862
overlap T(2,2) = 0.2313
overlap T(2,-2) = 0.0000
place: I opening, I line mask, sum, Re C (clear field = 1)
line centre: 0.7537, 0.0289, 0.7826, 0.1087
edge: 0.3342, 0.2660, 0.6002, 0.1999
mid wide region: 0.0368, 1.1733, 1.2101, -0.1050
sum over the period: min 0.5957, max 1.2101
mean deficit from overlaps 0.1703, from source sum 0.1704
largest error of the identity = 1.4e-04
naive line-centre intensity 1 - I(opening) = 0.2463
line width: true 213.3 nm, naive 62.0 nm (0 = no line)
trench width of the opening mask = 212.0 nm
sigma: sum at line centre, sum at edge, mean deficit
 0.05: 0.7959, 0.5238, 0.1405
 0.30: 0.8341, 0.5250, 0.1347
 0.60: 0.7826, 0.6002, 0.1703
 1.00: 0.6641, 0.6670, 0.2352
 2.00: 0.9169, 0.9001, 0.0665
 5.00: 0.9695, 0.9623, 0.0249
40.00: 0.9961, 0.9954, 0.0031
sigma 40 against incoherent image: largest difference 0.0023
mean deficit / (2f/(pi^2 sigma)) at sigma 200 = 0.9982
isolated edge sum: sigma 0.01 0.5000, 0.6 0.5225, 1 0.6667, infinite 1.0000
wide-grating edge sum: sigma 0.6 0.5226, sigma 1 0.6666
10x coarser mask: sum at centre 1.0050, edge 0.5227, mean deficit 0.0145
mask-side line width = 3.23 wavelengths
neglected effect: sum at line centre, sum at edge
ideal model, same source grid: 0.7827, 0.6003
vector fields in resist, index 1.7: 0.7818, 0.6123
defocus 200 nm: 0.7704, 0.6255
absorber density 3, leak in phase: 0.7972, 0.6262
absorber density 3, leak in antiphase: 0.7697, 0.5756
opaque edge strips 5 nm (wafer scale): 0.7290, 0.5498
resist blur 20 nm (rms): 0.7691, 0.6145
checks complete
```
